# Volume deformation potential of a two-centre polar bond

## Result and assumptions

**Theorem.** Let a bond join two orthonormal orbitals whose site energies differ by $\Delta\ge 0$ and whose hopping is $-t$, with $t>0$. Suppose that

1. the hopping follows $t=t_0(d_0/d)^2$, where $d$ is the bond length;
2. the offset $\Delta$ does not depend on $d$;
3. all lengths scale together, so that the volume obeys $\Omega\propto d^3$.

Let $E_g$ be the splitting between the antibonding and bonding levels, and let $\alpha_c=2t/E_g$ be the covalency. Then

$$a_g\equiv\frac{dE_g}{d\ln\Omega}=-\frac{2}{3}\,\alpha_c^2E_g .$$

All quantities on the right are taken at the volume where the derivative is evaluated. Expansion counts as positive strain, so the negative sign means that compression widens the splitting. Since $d\ln\Omega=d\Omega/\Omega$, $a_g$ is an energy per unit relative volume change.

Here $E_g$ is the splitting of one bond. It is not the band gap of a crystal, and the proposition on the crystal below shows what follows from confusing the two.

## The bond and its covalency

Put the zero of energy midway between the two sites. In the basis (upper site, lower site) the Hamiltonian is

$$H=\begin{pmatrix}\Delta/2&-t\\-t&-\Delta/2\end{pmatrix}.$$

**Lemma 1.** The splitting is $E_g=\sqrt{4t^2+\Delta^2}$. With the polarity $\alpha_p=\Delta/E_g$, one has $\alpha_c^2+\alpha_p^2=1$.

*Proof.* The characteristic equation is

$$\left(\tfrac{\Delta}{2}-E\right)\left(-\tfrac{\Delta}{2}-E\right)-t^2=E^2-\tfrac{\Delta^2}{4}-t^2=0 .$$

Hence $E_\pm=\pm\sqrt{t^2+\Delta^2/4}$, and $E_g=E_+-E_-=2\sqrt{t^2+\Delta^2/4}$, which is the stated root. Dividing $E_g^2=4t^2+\Delta^2$ by $E_g^2$ gives the second claim. ∎

**Lemma 2.** Let $(c_1,c_2)$ be the normalized bonding state. Its bond order is $2c_1c_2=\alpha_c$, and at fixed offset $dE_g/dt=2\alpha_c$.

*Proof.* The bonding energy is $-E_g/2$. The first row of $(H-E_-)c=0$ reads

$$\tfrac12(\Delta+E_g)\,c_1=t\,c_2,\qquad r\equiv\frac{c_1}{c_2}=\frac{2t}{E_g+\Delta}.$$

Normalization gives $2c_1c_2=2r/(1+r^2)$. Lemma 1 lets us write $4t^2=(E_g-\Delta)(E_g+\Delta)$, so

$$1+r^2=\frac{(E_g+\Delta)^2+(E_g-\Delta)(E_g+\Delta)}{(E_g+\Delta)^2}=\frac{2E_g}{E_g+\Delta}.$$

Therefore

$$2c_1c_2=\frac{4t}{E_g+\Delta}\,\frac{E_g+\Delta}{2E_g}=\frac{2t}{E_g}=\alpha_c .$$

By the Hellmann–Feynman theorem, $dE_-/dt$ is the expectation value of $\partial H/\partial t$. That matrix has $-1$ in both off-diagonal places and zeros on the diagonal, so $dE_-/dt=-2c_1c_2=-\alpha_c$. The trace of $H$ vanishes, so $E_+=-E_-$ and $dE_+/dt=+\alpha_c$. Subtraction gives $2\alpha_c$. ∎

Covalency thus has two meanings that coincide: it is the share of the hopping in the splitting, $2t/E_g$, and it measures how evenly the bonding electron is shared between the sites.

## Proof of the theorem

From $\Omega\propto d^3$ we have $d\ln d=\tfrac13\,d\ln\Omega$. The inverse-square law gives $d\ln t=-2\,d\ln d$, so

$$\frac{dt}{d\ln\Omega}=-\frac{2}{3}t .$$

Since $\Delta$ is fixed, the volume acts through $t$ alone. The chain rule and Lemma 2 give

$$\frac{dE_g}{d\ln\Omega}=2\alpha_c\left(-\frac23t\right)=-\frac43\alpha_ct .$$

Substituting $t=\alpha_cE_g/2$ from the definition of covalency yields $-\tfrac23\alpha_c^2E_g$. ∎

The factor 2 comes from the hopping exponent and the factor 3 from the conversion of length into volume. One power of $\alpha_c$ is the sensitivity of the splitting to hopping; the other appears when the hopping itself is expressed through $E_g$.

**Remark (limits).** For a purely covalent bond, $\Delta=0$ and $\alpha_c=1$, so $a_g=-2E_g/3$: the splitting is then $2t$ and scales as $\Omega^{-2/3}$. For a strongly polar bond it helps to write

$$a_g=-\frac23\,\frac{4t^2}{E_g^2}\,E_g=-\frac{8t^2}{3E_g}\;\longrightarrow\;-\frac{8t^2}{3\Delta}\qquad(\Delta\gg 2t).$$

The fixed offset then supplies most of the splitting and does not respond to volume. At fixed hopping, a larger offset therefore widens the splitting while weakening its response. With $t=2.2$ eV held fixed, raising $\Delta$ from 0 to 8 eV takes $E_g$ from 4.40 to 9.13 eV, but $|a_g|$ falls from 2.93 to 1.41 eV.

## Curvature and other scaling laws

**Proposition 1.** Under the assumptions of the theorem,

$$\frac{d^2E_g}{d(\ln\Omega)^2}=\frac49\,\alpha_c^2(2-\alpha_c^2)E_g .$$

*Proof.* Let a prime denote $d/d\ln\Omega$. Since $(t^2)'=-\tfrac43t^2$, differentiating $E_g^2=4t^2+\Delta^2$ twice gives

$$2E_g'^2+2E_gE_g''=\frac{64}{9}t^2=\frac{16}{9}\alpha_c^2E_g^2 .$$

Divide by $2E_g$ and insert $E_g'=-\tfrac23\alpha_c^2E_g$:

$$E_g''=\frac89\alpha_c^2E_g-\frac49\alpha_c^4E_g ,$$

which is the claim. ∎

The curvature is positive, so the magnitude of the slope decreases as the bond expands.

**Proposition 2.** If $t\propto d^{-n}$ and $\Delta\propto d^{-s}$, then

$$a_g=-\frac13\left(n\alpha_c^2+s\alpha_p^2\right)E_g .$$

*Proof.* Now $t'=-nt/3$ and $\Delta'=-s\Delta/3$. Differentiating $E_g^2=4t^2+\Delta^2$ gives

$$2E_gE_g'=8tt'+2\Delta\Delta'=-\frac23\left(4nt^2+s\Delta^2\right).$$

Divide by $2E_g$ and use $4t^2=\alpha_c^2E_g^2$ and $\Delta^2=\alpha_p^2E_g^2$. ∎

The theorem is the case $n=2$, $s=0$. The polar part of the bond drops out because the offset was assumed fixed, not because polarity in general protects a gap from strain.

## Bonds in a strained film

A film on a mismatched substrate does not scale uniformly, so the step $\Omega\propto d^3$ needs a replacement. Consider an atom with four tetrahedral bonds along unit vectors $\mathbf n_i$. Assume that $t$ depends on bond length alone, which leaves out the effect of changed bond angles.

**Proposition 3.** For a small homogeneous strain $\varepsilon$, with or without an internal displacement $\mathbf u$ of one sublattice relative to the other, the mean splitting of the four bonds shifts by $a_g\,\mathrm{tr}\,\varepsilon$ to first order.

*Proof.* The bond vector $d_0\mathbf n_i$ becomes $d_0(\mathbf n_i+\varepsilon\mathbf n_i)+\mathbf u$. To first order, its length changes by the component of the change along $\mathbf n_i$:

$$\frac{\delta d_i}{d_0}=\mathbf n_i\cdot\varepsilon\mathbf n_i+\frac{\mathbf n_i\cdot\mathbf u}{d_0}.$$

For each bond, $dE_g/d\ln d=3a_g$, because this derivative concerns only $t(d)$. The directions are $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$, each divided by $\sqrt3$. They sum to zero, which removes $\mathbf u$ from the mean. The sum of $n_xn_y$ is $(1-1-1+1)/3=0$, likewise for the other mixed products, and each squared component sums to $4/3$. Thus

$$\overline{\delta E_g}=3a_g\,\frac14\,\frac43\,\mathrm{tr}\,\varepsilon=a_g\,\mathrm{tr}\,\varepsilon. \qquad ∎$$

In an (001) film the strain is diagonal, with in-plane components $\varepsilon_\parallel$ and normal component $\varepsilon_\perp$. Every squared component of $\mathbf n_i$ is $1/3$, so each bond, not just the mean, has $\delta d/d_0=\mathrm{tr}\,\varepsilon/3$. The three twofold axes through an atom survive this strain, and no nonzero $\mathbf u$ is unchanged by all three; hence $\mathbf u=0$. Under a general strain the four bond lengths can differ. Some internal displacement $\mathbf u$ would always make them equal to first order, but the actual $\mathbf u$ is set by the forces in the crystal and need not be that one.

## From the bond to a crystal gap

In a tetrahedral crystal each atom carries four hybrids. Two hybrids on the same atom are coupled by $-V_1$, where $V_1=(\epsilon_p-\epsilon_s)/4$ is set by the atomic $s$ and $p$ energies. Take $V_1$ equal on both atoms and independent of volume, and keep no coupling between atoms other than $t$.

**Proposition 4.** If $0<4V_1<E_g$, the gap at the zone centre is $E_g-4V_1$, and its volume deformation potential is $-\tfrac23\alpha_c^2E_g$, with $E_g$ still the bond splitting.

*Proof.* At the zone centre all Bloch phases are 1. The same-atom coupling is $-V_1(J-1)$, where $J$ is the $4\times4$ matrix of ones. The eigenvalues of $J$ are 4, once, and 0, three times. The coupling therefore shifts the symmetric ($s$-like) combination by $-3V_1$ and the three others ($p$-like) by $+V_1$. The hopping joins equal combinations on the two atoms, so each combination has its own copy of the bond matrix. In ascending order the levels are

$$-3V_1-\tfrac{E_g}{2},\quad V_1-\tfrac{E_g}{2}\;(\times3),\quad -3V_1+\tfrac{E_g}{2},\quad V_1+\tfrac{E_g}{2}\;(\times3).$$

The order of the second and third entries requires $4V_1<E_g$. Eight electrons, two per level, fill the first four levels. The gap is the third entry minus the second, $E_g-4V_1$. Since $V_1$ is independent of volume, differentiation removes it. ∎

A coupling that is equal on both atoms lowers the gap without changing its slope. If the two atoms have different $V_1$, as in GaAs, the $s$-like and $p$-like combinations see different offsets and the slope changes: for the bond of the worked example, $V_1=0.5$ eV on the upper and $1.3$ eV on the lower atom give $-2.37$ eV instead of $-2.575$ eV. A small band gap can therefore have a large deformation potential, and inserting the band gap for the factor $E_g$ in the theorem, while keeping the bond's $\alpha_c$, gives a value too small in magnitude.

## Worked example

The bond parameters are round model numbers: $t_0=2.2$ eV, $\Delta=2.4$ eV and $d_0=0.245$ nm. The bond length is that of GaAs, and the hopping is chosen to put the bond splitting near the main optical absorption peak of GaAs. Common tight-binding parameters for GaAs give a hybrid hopping of roughly 4 to 5.5 eV, depending on the set, and an offset of roughly 4 eV, so the values used here do not describe the real material in detail. The coupling $V_1=0.9$ eV is smaller than the real atomic energies imply; it is chosen to bring the model's gap near that of GaAs. Then

$$E_g=\sqrt{4(2.2)^2+(2.4)^2}=5.012\ \text{eV},\qquad \alpha_c^2=\left(\frac{4.4}{5.012}\right)^2=0.771,$$

$$a_g=-\tfrac23(0.7707)(5.012)=-2.575\ \text{eV}.$$

Differences of numerically computed eigenvalues at slightly changed volumes give the same $-2.575$ eV.

The zone-centre gap, called the fundamental gap in the numerical output, is $5.012-3.6=1.412$ eV. Diagonalizing the eight-orbital matrix at changed volumes gives this gap a deformation potential of $-2.575$ eV, as Proposition 4 requires. Inserting 1.412 eV for $E_g$, while keeping $\alpha_c$, would give $-0.73$ eV.

Now let an (001) film be compressed in its plane by 1%, so $\varepsilon_\parallel=-0.010$. The free surface carries no normal stress, which in a cubic film means $C_{11}\varepsilon_\perp+2C_{12}\varepsilon_\parallel=0$. With $C_{12}/C_{11}=0.45$,

$$\varepsilon_\perp=-2(0.45)(-0.010)=0.009,\qquad \mathrm{tr}\,\varepsilon=-0.020+0.009=-0.011 .$$

The linear shift is $(-2.575)(-0.011)$ eV $=28.3$ meV. The bonds shorten to 0.2441 nm, and the splitting computed from their actual length rises by 28.2 meV. The nonlinear remainder is $-0.13$ meV, about 0.5% of the linear shift, so finite strain is a minor correction here.

## What the model leaves out

**Scaling laws.** Proposition 2 sizes two changes at the same reference parameters. An offset varying as $1/d$ gives $-2.96$ eV, and a hopping varying as $1/d^3$ with fixed offset gives $-3.86$ eV.

**Overlap.** Let the two orbitals have overlap $S$, with the energy zero still midway between the sites. The secular equation becomes

$$(1-S^2)E^2-2tSE-\left(t^2+\tfrac{\Delta^2}{4}\right)=0 ,$$

and the difference of its roots is

$$E_g=\frac{2}{1-S^2}\sqrt{t^2+(1-S^2)\frac{\Delta^2}{4}} .$$

For illustration, assume $S=0.5$ and $S\propto d^{-2}$; neither is calculated for GaAs. To keep $E_g=5.012$ eV at the reference volume, the hopping must be reset to 1.566 eV. The deformation potential is then $-4.21$ eV. Expansion now also reduces $S$, and with it the prefactor $2/(1-S^2)$. The increase comes entirely from the assumed law: with $S\propto 1/d$ the value is $-3.26$ eV, and with constant $S$ it is $-2.32$ eV, smaller in magnitude than without overlap. Hybrids built from minimal-basis atomic orbitals of Ga and As overlap by roughly 0.6 and fall off only about as $d^{-0.7}$ near this bond length, which gives about $-3.4$ eV.

**Shear.** The dilatation is only part of the film strain. In a crystal the difference $\varepsilon_\perp-\varepsilon_\parallel=0.019$ splits the upper valence edge. For a spin-3/2 edge, with the split-off band omitted,

$$H_s=-b\sum_i\varepsilon_{ii}\left(J_i^2-\tfrac54\right)=-b(\varepsilon_\perp-\varepsilon_\parallel)\left(J_z^2-\tfrac54\right).$$

The second form uses $J_x^2+J_y^2+J_z^2=15/4$. Since $J_z^2-5/4=\pm1$, the levels lie at $\pm|b|(\varepsilon_\perp-\varepsilon_\parallel)$; the overall sign of $H_s$ decides which doublet is upper, but not the spacing. For a rough $b=-2$ eV the splitting is 76 meV and the upper edge rises by 38 meV. Including a split-off band 0.34 eV lower, as in GaAs, would reduce the splitting to about 67 meV but leave the rise of the upper edge unchanged. This holds for the sign written here, where the $J_z=\pm3/2$ doublet is upper; once the split-off band is included the sign does matter, and the opposite sign gives a splitting of about 83.5 meV and a rise of about 45.5 meV. The 38 meV rise exceeds the 28 meV hydrostatic shift of the bond model. Combining the two would make the smallest gap shrink by about 10 meV, although every bond splitting has grown.

**Temperature.** With a rough linear expansion coefficient of $6\times10^{-6}$ K$^{-1}$, warming by 300 K expands the volume by $3(6\times10^{-6})(300)=0.0054$. The resulting shift is $-14$ meV, half the size of the film shift. The direct effect of lattice vibrations on the electrons is not included.

**Comparison with GaAs.** The bond length, a main optical absorption peak near 5 eV and a direct gap near 1.4 eV are roughly those of GaAs. The value of $V_1$ is not typical: it implies an atomic $s$–$p$ separation of 3.6 eV, whereas the real separations are roughly 6 eV or more. It was chosen to bring the model's gap to 1.4 eV. With a separation of 6 eV and the other parameters unchanged, $4V_1$ would exceed $E_g$, the condition of Proposition 4 would fail, and the model would have no gap. The measured volume deformation potential of the direct gap is roughly $-8$ eV, about three times the model's value. With that rough value the same film would have a hydrostatic shift of 88 meV, and subtracting the 38 meV rise of the valence edge leaves a gap that opens by about 50 meV. With the parameters of the worked example, the bond model thus gives the right sign for the hydrostatic part but the wrong sign for the net change in this film. Orthogonal orbitals and the inverse-square law are both doubtful assumptions: under the scaling laws assumed above, the separate estimates move $a_g$ to about $-4$ eV, and neither alone closes the discrepancy. The small hopping chosen here matters at least as much: with a hopping and an offset of 4 eV each, the theorem gives $-4.8$ eV and a hydrostatic shift of 52 meV, which already exceeds the 38 meV rise and restores the sign of the net change. With a hopping of 5.55 eV and an offset of 3.75 eV it gives $-7.0$ eV. These values put the bond splitting near 9 and 12 eV, far above the 5 eV peak. Further couplings between atoms, which act differently on $s$-like and $p$-like states, may contribute as well; the present example does not test this. For the design of such a film, the deformation potentials of the actual band edges are needed.

## Table of computed values

```
INPUTS (round model values, rough GaAs regime)
hopping t0 = 2.20 eV
site offset = 2.40 eV
bond length d0 = 0.2450 nm
same-atom coupling V1 = 0.90 eV
in-plane strain = -1.000 %
C12/C11 = 0.45 (no unit)
BOND
bond splitting Eg = 5.0120 eV
covalency alpha_c = 0.8779 (no unit)
alpha_c squared = 0.7707 (no unit)
polarity alpha_p = 0.4789 (no unit)
a_g, formula = -2.57516 eV
a_g, eigenvalue differences = -2.57516 eV
second derivative in ln volume = 2.1104 eV
OFFSET TREND AT t = 2.2 eV
offset 0.0 eV: Eg = 4.400 eV, |a_g| = 2.933 eV
offset 2.0 eV: Eg = 4.833 eV, |a_g| = 2.670 eV
offset 4.0 eV: Eg = 5.946 eV, |a_g| = 2.170 eV
offset 8.0 eV: Eg = 9.130 eV, |a_g| = 1.414 eV
(001) FILM
normal strain = 0.900 %
dilatation = -1.100 %
strained bond length = 0.24411 nm
linear gap shift = 28.327 meV
shift from strained bonds = 28.192 meV
nonlinear remainder = -0.134 meV
ZONE-CENTRE CRYSTAL
fundamental gap = 1.4120 eV
its deformation potential = -2.5752 eV
wrong value if band gap is inserted = -0.7255 eV
NEGLECTED EFFECTS
a_g with offset ~ 1/d = -2.958 eV
a_g with hopping ~ 1/d^3 = -3.863 eV
overlap used = 0.50 (no unit)
hopping reset with overlap = 1.566 eV
a_g with overlap, same Eg = -4.207 eV
shear potential, rough input = -2.0 eV
valence-edge splitting = 76.0 meV
rise of upper valence edge = 38.0 meV
linear expansion, rough input = 6.0e-06 1/K
temperature rise = 300 K
gap shift by expansion = -13.9 meV
measured direct-gap a, rough input = -8 eV
rough measured/model ratio = 3.1 (no unit)
film shift with rough a = 88 meV
```
